## Saturation of a fluorinated surface through a mobile precursor

**Problem.** A XeF₂ pulse fluorinates a model tungsten surface. Derive the sticking probability $s(\theta)$ from a two-state hopping model, then find the coverage $\theta(t)$ and its shape for small $K$.

**Premises.** Every arriving molecule is trapped in a mobile precursor. Its landing site and each site it hops to are independently modified with probability $\theta$, which stays constant during one visit. Over an unmodified site it chemisorbs with probability $c$, desorbs with $d$, or hops. Over a modified site it desorbs with $q$ or hops. Here $c,q>0$. One chemisorption modifies one site, and no modified site is removed during the pulse. The flux $F$ and site density $N_s$ are constant, and $\theta(0)=0$.

### (a) Two-state solution

Let $u$ and $v$ be the probabilities of eventual chemisorption from above an unmodified and a modified site:

$$u=c+(1-c-d)s,\qquad v=(1-q)s,\qquad s=(1-\theta)u+\theta v .$$

Eliminating $u$ and $v$ gives

$$s\,[(1-\theta)(c+d)+\theta q]=c(1-\theta).$$

Division by $c+d$ yields the Kisliuk form

$$s=\frac{s_0(1-\theta)}{1+(K-1)\theta},\qquad s_0=\frac{c}{c+d},\qquad K=\frac{q}{c+d}.$$

**Numbers.** The assumed probabilities $c=$ 0.4, $d=$ 0.1 and $q=$ 0.05 give $s_0=$ 0.8 and $K=$ 0.1. At $\theta=$ 0.5, the two-state equations give $u=$ 0.764, $v=$ 0.691 and $s=$ 0.727. The Kisliuk form gives 0.727.

### (b) Saturation curve

With $\tau=s_0Ft/N_s$, the site balance $N_s\,d\theta/dt=sF$ becomes

$$d\tau=\frac{1+(K-1)\theta}{1-\theta}\,d\theta=\left[\frac{K}{1-\theta}-(K-1)\right]d\theta .$$

Integration from zero coverage gives

$$\boxed{\frac{s_0Ft}{N_s}=-K\ln(1-\theta)-(K-1)\theta}$$

For $K=1$ this is the Langmuir curve $\theta=1-e^{-\tau}$. For $0<K<1$, set $\lambda=(1-K)/K$. The principal Lambert function $W$ then gives

$$\theta=1-\frac{1}{\lambda}W\!\left(\lambda e^{\lambda-\tau/K}\right).$$

**Numbers.** For an ideal gas, $F=p/\sqrt{2\pi mk_BT}$. With $p=$ 0.01 Pa, $T=$ 300 K and $m=$ 169.29 amu, $F=$ 1.17 × 10¹⁶ cm⁻² s⁻¹. An assumed $N_s=$ 10¹⁵ cm⁻² sets the time unit $N_s/(s_0F)=$ 107 ms. The comparison case $q=c+d$ has $K=1$ and the same $s_0$.

| $\theta$ | $t$ for $K=$ 0.1 (ms) | $t$ for $K=1$ (ms) |
|---|---|---|
| 0.5 | 55.5 | 74.1 |
| 0.9 | 111 | 246 |
| 0.99 | 144 | 492 |

At $\tau=1$ the coverages are 0.878 and 0.632, respectively. These are results of the model.

### (c) Linear rise and shoulder

Rearranging the boxed result gives

$$\tau=\theta+K[-\ln(1-\theta)-\theta].$$

At fixed $\theta<1$, the departure from the line $\theta=\tau$ vanishes in proportion to $K$. Differentiating the rate gives

$$\left|\frac{d^2\theta}{d\tau^2}\right|=\frac{K(1-\theta)}{[1-(1-K)\theta]^3}.$$

Define the shoulder as an interior maximum of this quantity. It exists for $0<K<2/3$, with

$$\theta_s=\frac{2-3K}{2(1-K)},\qquad \left|\frac{d^2\theta}{d\tau^2}\right|_{s}=\frac{4}{27K(1-K)}.$$

As $K\to0$, $\theta_s\to1$ and the bend grows without bound: a linear rise ending in a sharp shoulder. For $K=$ 0.1, $\theta_s=$ 0.944 and the maximum is 1.65.